# Why electron repulsion can fail to stabilize the singly charged silicon vacancy

**Question.** A silicon vacancy can hold zero, one or two electrons in its gap level, which gives the charge states V(2+), V(+) and V(0). Two electrons on the same defect repel each other, so one would expect V(+) to be the ground state over some range of Fermi level between the other two. Why can this range disappear, and how strong must the coupling to the lattice be?

## The mechanism

Removing an atom leaves four broken bonds. In the undistorted vacancy their orbitals combine into a symmetric level, filled in the three charge states considered here, and a threefold degenerate $t_2$ level in the gap. Let $n$ count the electrons in the gap level; the charge is then $2-n$.

An electron placed in one of the $t_2$ orbitals pulls on the neighbouring atoms. They move until the elastic restoring force balances the pull, and the orbital energy falls. A second electron entering the same orbital finds its level already lowered by a distortion whose elastic cost was met when the first electron arrived. It also pulls the atoms further, to the benefit of both electrons. The second electron therefore gains more from the lattice than the first did. If the extra gain exceeds the repulsion, two singly occupied vacancies lower their energy by becoming one empty and one doubly occupied vacancy:

$$
2\,\mathrm{V}(+)\;\rightarrow\;\mathrm{V}(0)+\mathrm{V}(2+).
$$

This is the sense in which V(+) is unstable. An isolated V(+) is still at a minimum of its own energy surface; it needs a partner, or a reservoir of carriers, to change its charge.

## From the mechanism to the condition

Atomic units are used in the algebra. Take first one orbital and one distortion coordinate $Q$, with $Q=0$ the undistorted vacancy. Let $e_0$ be the level energy there, measured from the valence-band edge, and let the level fall linearly as $e_0-FQ$, where $F>0$ is the force exerted by one electron. The lattice has stiffness $K>0$, taken to be the same for all $n$. The repulsion $U>0$ is that of two electrons in the orbital at fixed nuclei, screened by the electrons of the crystal. Apart from a constant common to all three charge states,

$$
E(n,Q)=n e_0+\frac{U}{2}n(n-1)-nFQ+\frac{K}{2}Q^2 .
$$

The factor $n(n-1)/2$ counts electron pairs: none for $n=0,1$ and one for $n=2$.

Consider first what happens if the atoms cannot move. In the combination $E(2,Q)+E(0,Q)-2E(1,Q)$, the terms in $e_0$ and $FQ$ cancel because $2+0-2=0$, and the elastic terms cancel because $1+1-2=0$. What remains is $U$, at every $Q$. The bare interaction is repulsive throughout; any attraction must come from the different relaxed positions of the three charge states.

The relaxed position follows from

$$
\frac{\partial E}{\partial Q}=-nF+KQ=0,\qquad Q_n=\frac{nF}{K}.
$$

Inserting it, the electronic gain is $-n^2F^2/K$ and the elastic cost is $+n^2F^2/(2K)$. Half of the gain survives:

$$
E(n)=n e_0+\frac{U}{2}n(n-1)-n^2R,\qquad R=\frac{F^2}{2K}.
$$

Here $R$ is the relaxation energy of a single electron. Two electrons gain $4R$, not $2R$, since both the force and the displacement double. The effective interaction after relaxation is

$$
U_{\rm eff}=E(2)+E(0)-2E(1)
=(2e_0+U-4R)-2(e_0-R)=U-2R .
$$

This is also the energy change of the reaction above for two distant vacancies. The condition for instability is therefore

$$
\boxed{\,U<2R=\frac{F^2}{K}\,}
$$

The repulsion has to be compared with twice the one-electron relaxation energy. V(+) can be unstable even when $R$ itself is smaller than $U$. For a rigid lattice, $K\to\infty$, $R$ vanishes and ordinary repulsion returns.

**The Fermi level cannot rescue V(+).** With electrons supplied at Fermi level $\mu$, the stable state minimizes $E(n)-n\mu$. For V(+) to be lowest, it must lie below V(2+), which requires $\mu>E(1)-E(0)$, and below V(0), which requires $\mu<E(2)-E(1)$. The two limits are

$$
E(1)-E(0)=e_0-R,\qquad E(2)-E(1)=e_0+U-3R .
$$

Their difference is $U-2R=U_{\rm eff}$. If it is positive, it is the width of the V(+) range. If it is negative, the two requirements contradict each other and no such range exists. The charge then changes by two at once, where $E(2)-2\mu=E(0)$:

$$
\mu=\frac{E(2)-E(0)}{2}=e_0+\frac U2-2R .
$$

**Several modes.** Let the displacements form a vector $\mathbf x$, the forces a vector $\mathbf f$, and the stiffness a positive-definite symmetric matrix $\mathsf K$. The lattice part of the energy is $-n\,\mathbf f^{T}\mathbf x+\tfrac12\mathbf x^{T}\mathsf K\mathbf x$. Its minimum lies at $\mathbf x=n\mathsf K^{-1}\mathbf f$ and has the value $-\tfrac12n^2\,\mathbf f^{T}\mathsf K^{-1}\mathbf f$. The result keeps its form, with $F^2/K$ replaced by $\mathbf f^{T}\mathsf K^{-1}\mathbf f$.

**Quantum nuclei.** The condition does not rest on treating the atoms as classical. For a mode of mass $M$ and momentum $P$, completing the square gives

$$
\frac{P^2}{2M}+\frac K2Q^2-nFQ
=\frac{P^2}{2M}+\frac K2\left(Q-\frac{nF}{K}\right)^2-n^2R .
$$

This is the same oscillator for each $n$, with a shifted centre. The zero-point energies are equal and cancel in $E(2)+E(0)-2E(1)$.

**Where linear coupling fails.** Suppose that occupation changes the stiffness to $K_n$. The gain of V(0) becomes $4F^2/(2K_2)$ and that of V(+) becomes $F^2/(2K_1)$, so that

$$
U_{\rm eff}=U-\frac{2F^2}{K_2}+\frac{F^2}{K_1}.
$$

A lattice softened by the second electron favours the attraction; a stiffened one opposes it. This expression is for classical nuclei: the zero-point energies now differ between the charge states, and their contribution to $E(2)+E(0)-2E(1)$ must be added. Anharmonic forces likewise require the full relaxed energies in place of $U-2R$.

## Why the two electrons share an orbital

The $t_2$ level has three orbitals, which transform like $x$, $y$ and $z$. Consider the two tetragonal distortion modes, which stretch the surroundings along one cubic axis relative to the others. They are unchanged by half-turns about the cubic axes, whereas a product of two different orbitals changes sign under two of these three half-turns. The modes therefore shift the orbitals without mixing them. A threefold rotation permutes the orbitals and turns the plane of the two mode coordinates by $120^\circ$. The three orbitals thus push along unit vectors $\mathbf u_i$ in that plane, with $\mathbf u_i\cdot\mathbf u_j=-\tfrac12$ for $i\neq j$.

With $n_i$ electrons in orbital $i$, the total force is $F\sum_i n_i\mathbf u_i$, and the same minimization as before gives the gain

$$
R\,\Big|\sum_i n_i\mathbf u_i\Big|^2 .
$$

One electron gains $R$ and a pair in one orbital gains $4R$, as before. Two electrons in different orbitals gain $R(1+1-1)=R$, because their pulls partly cancel. If their spins are parallel and their repulsion is $W$, the effective interaction in this channel is

$$
(2e_0+W-R)-2(e_0-R)=W+R>0 .
$$

Tetragonal relaxation thus produces attraction for a pair in one orbital and not for parallel spins. A symmetric breathing mode acts differently: it couples equally to all three orbitals, so it gains $n^2R_{\rm b}$ for any arrangement, where $R_{\rm b}$ is its one-electron relaxation energy, and it lowers both effective interactions by $2R_{\rm b}$. If $2R_{\rm b}>W+R$, parallel spins in different orbitals attract as well. The breathing mode is set to zero in the example below, and trigonal modes, which mix the orbitals, are left out.

Exchange, of strength $J$, adds a small correction, since it lets the pair hop to another orbital with amplitude $J$. At the relaxed distortion of length $2F/K$, the occupied pair has coupling energy $-2F(2F/K)=-4F^2/K$, and a pair in either other orbital has $+2F^2/K$. The gap is $6F^2/K=12R$. Second-order perturbation theory with two such states lowers $E(2)$ by

$$
2\,\frac{J^2}{12R}=\frac{J^2}{6R}.
$$

With tetragonal coupling alone, the attraction does not extend to a third electron. It must enter another orbital, and the squared force becomes $|2\mathbf u_i+\mathbf u_j|^2=4+1-2=3$. Neglecting exchange, so that each of the three electron pairs costs $U$, one has $E(3)=3e_0+3U-3R$ and

$$
E(3)+E(1)-2E(2)=(3U-3R)-R-2(U-4R)=U+4R .
$$

This is positive, so a third electron is not attracted by the pair. It enters at $E(3)-E(2)=e_0+2U+R$. A third and a fourth electron can also enter together and share the second orbital. With six electron pairs and a squared force $|2\mathbf u_i+2\mathbf u_j|^2=4$, one has $E(4)=4e_0+6U-4R$, and they enter at $[E(4)-E(2)]/2=e_0+5U/2$. For $U<2R$, V(0) replaces V(2+) at $e_0+U/2-2R$, which lies below both values, and filling the level to five or six electrons requires a still higher Fermi level, so with tetragonal coupling alone V(0) keeps a range of stability. A breathing mode narrows it: the two-electron jump falls by $2R_{\rm b}$ and the entry of the next pair by $6R_{\rm b}$, so that without exchange the range closes when $2R_{\rm b}>U+R$.

## Numbers

The parameters are round model values, not silicon data: $e_0=0.40$ eV, $U=0.30$ eV, $F=1.5$ eV/angstrom, $K=5$ eV/angstrom² and $J=0.05$ eV. Exchange is first left out. The relaxation energy is

$$
R=\frac{1.5^2}{2\times5}=0.225\ \text{eV},
$$

which is less than $U$, while $2R=0.45$ eV is more. The distortions of V(+) and V(0) are 0.30 and 0.60 angstrom, and the relaxed energies are

$$
\begin{aligned}
E(1)&=0.40-0.225=0.175\ \text{eV},\\
E(2)&=0.80+0.30-4\times0.225=0.200\ \text{eV}.
\end{aligned}
$$

With $E(0)=0$, this gives $U_{\rm eff}=0.200-2\times0.175=-0.15$ eV, or $-0.0055$ hartree. The first electron enters at 0.175 eV and the second at 0.025 eV: the levels are in inverted order. The charge jumps by two at $\mu=0.200/2=0.10$ eV. At that point V(+) lies $0.175-0.10=0.075$ eV above the other two states, which is its closest approach to the ground state.

The numerical output below comes from diagonalizing the three-orbital electron problem while the distortion is relaxed by direct search. It tests the relaxed energies without assuming the formula for $U_{\rm eff}$. A separate diagonalization with quantum nuclei also gives $-0.15$ eV.

The sign of $U_{\rm eff}$ changes at $F=\sqrt{UK}=\sqrt{1.5}\approx1.22$ eV/angstrom. A weaker force of 1.0 eV/angstrom lies on the other side. Then $2R=0.20$ eV and $U_{\rm eff}=+0.10$ eV; the levels stand in normal order at 0.30 and 0.40 eV, and V(+) is the ground state between them. The repulsion is the same in both cases, so the difference is due to the lattice.

Returning to the stronger force, exchange lowers $E(2)$ by an estimated $0.05^2/(6\times0.225)=0.00185$ eV. The diagonalization gives 0.00182 eV. The small difference arises because the two other pairs also hop between each other, which raises the combination that couples to the occupied pair by $J$ and widens the gap from $12R$ to $12R+J$. The effective interaction becomes $-0.152$ eV. For parallel spins, with $W=U-3J=0.15$ eV for a rotationally invariant interaction, it is $0.15+0.225=+0.375$ eV.

## Why V(+) can nevertheless survive

Let an electron pass from vacancy $b$ to a distant vacancy $a$, both initially V(+) with antiparallel spins, and let $Q_a$ and $Q_b$ be their distortions. Before the transfer, the coupling energy is $-F(Q_a+Q_b)$; afterwards it is $U-2FQ_a$. The elastic energy is the same function in both cases, so the surfaces cross where

$$
U-F(Q_a-Q_b)=0,\qquad Q_a-Q_b=\frac UF .
$$

Reaching this line from $Q_a=Q_b=F/K$ costs $\tfrac K2(s_a^2+s_b^2)$, where $s_a$ and $s_b$ are the displacements from that point and $s_a-s_b=U/F$. Since $s_a^2+s_b^2=\tfrac12(s_a+s_b)^2+\tfrac12(s_a-s_b)^2$, the cost is least for $s_a=-s_b$. The barrier is

$$
\frac K4\,\frac{U^2}{F^2}=\frac{U^2}{8R},
$$

where $F^2=2KR$ was used. In the example it is $0.09/1.8=0.05$ eV, reached with distortions of 0.40 and 0.20 angstrom. The reverse barrier is $0.05+0.15=0.20$ eV. The repulsion at fixed nuclei, which fails to make V(+) the ground state, still provides the barrier that delays its decay by this route. The rate also depends on electron tunnelling between the vacancies, which is not treated here. The barrier is that of infinite separation. At a distance $r$ the two V(+) repel with a screened energy $C\approx1/(\epsilon r)$, which is absent for V(0) and V(2+), so $U$ is replaced by $U-C$ and the barrier by $(U-C)^2/(8R)$. At 20 angstrom with $\epsilon=11.7$, $C$ is 0.06 eV and the barrier falls to 0.03 eV.

Free carriers offer another route. One V(+) takes an electron from the valence band at a cost of 0.025 eV, and the hole left behind is captured by another V(+), releasing 0.175 eV. The sum is again $-0.15$ eV. These are energy differences between relaxed states; capture may have barriers of its own. In the example the first step has its crossing where $e_0+U-FQ=0$, at $Q=0.47$ angstrom, which lies 0.07 eV above the relaxed V(+). At the relaxed distortions the occupied level lies below the valence-band edge, at $e_0-FQ_1=-0.05$ eV for V(+) and $e_0+U-FQ_2=-0.20$ eV for V(0); the model ignores the mixing with band states that would occur there.

In thermal equilibrium V(+) is not forbidden. The relaxed states have degeneracy 1 for V(2+), 6 for V(+) (three orbitals, two spins) and 3 for V(0) (a pair in any of three orbitals). The vibrational factors cancel because the stiffness is common. With $y=e^{\mu/kT}$, $A=6e^{-E(1)/kT}$ and $B=3e^{-E(2)/kT}$, the V(+) fraction is

$$
\frac{Ay}{1+Ay+By^2}=\frac{A}{1/y+A+By}.
$$

The sum $1/y+By$ is smallest at $y=1/\sqrt B$, where it equals $2\sqrt B$. The largest fraction at any Fermi level is therefore

$$
\frac{w}{2+w},\qquad w=\frac{A}{\sqrt B}=2\sqrt3\,e^{U_{\rm eff}/(2kT)} .
$$

Without exchange, two electrons in different orbitals lie $3R$ higher than a pair in one orbital, and their contribution is negligible here. The largest V(+) fraction is about 9% at 300 K and 0.03% at 100 K. At that Fermi level the three populations stand as $1:w:1$, so V(+) is the most abundant state there when $w>1$, that is when $U_{\rm eff}>-kT\ln 12$, or about $-0.064$ eV at 300 K; a weakly negative $U_{\rm eff}$ does not suppress it at room temperature. Cooling removes V(+) from equilibrium. It also slows passage over the barrier, but the nuclei can tunnel through it, so the barrier alone does not stop the decay in a cold crystal. How long a V(+) population created out of equilibrium survives there also depends on electron tunnelling, which weakens with the distance between vacancies, and on the supply of free carriers.

Whether the real silicon vacancy satisfies $U<2R$ depends on its actual repulsion, forces and stiffness. The model supplies the criterion; those quantities must come from a calculation or measurement on the defect itself.

## Table of computed values

```
Undistorted level energy e0: 0.400 eV
Fixed-nuclei repulsion U: 0.300 eV
Force per electron F: 1.500 eV/angstrom
Stiffness K: 5.000 eV/angstrom^2
Exchange energy J: 0.050 eV
Parallel-spin repulsion W: 0.150 eV
Vibrational quantum: 0.030 eV
One-electron relaxation energy R: 0.2250 eV
Twice the relaxation energy 2R: 0.4500 eV
V(2+): relaxed energy 0.0000 eV, distortion 0.0000 angstrom
V(+): relaxed energy 0.1750 eV, distortion 0.3000 angstrom
V(0): relaxed energy 0.2000 eV, distortion 0.6000 angstrom
Effective interaction U_eff, relaxed: -0.1500 eV
Effective interaction U_eff: -0.005512 hartree
U_eff with quantum nuclei: -0.1500 eV
Critical force: 1.2247 eV/angstrom
Level E(1)-E(0): 0.1750 eV
Level E(2)-E(1): 0.0250 eV
Fermi level of the two-electron jump: 0.1000 eV
Weaker force for contrast: 1.000 eV/angstrom
Weaker force, U_eff: 0.1000 eV
Weaker force, Fermi-level window of V(+): 0.1000 eV
Weaker force, level E(1)-E(0): 0.3000 eV
Weaker force, level E(2)-E(1): 0.4000 eV
Effective interaction for the third electron: 1.2000 eV
Shift of E(2) by exchange, computed: -0.00182 eV
Shift of E(2) by exchange, estimate: -0.00185 eV
U_eff including exchange: -0.1518 eV
U_eff for parallel spins: 0.3750 eV
Barrier for 2V(+) -> V(0) + V(2+): 0.0500 eV
Reverse barrier: 0.2000 eV
Distortions at the crossing: 0.4000 and 0.2000 angstrom
Largest V(+) fraction at 300 K: 8.692e-02 (no unit)
Largest V(+) fraction at 100 K: 2.875e-04 (no unit)
```
